**No-pair Hamiltonian as a compression of normal-ordered QED**

The program tests that keeping only electron operators in the normal-ordered Coulomb-gauge Hamiltonian gives H_np = Σ ε_p a†_p a_p + ½ Σ (pq|rs) a†_p a†_r a_s a_q. Here a annihilates electrons, ε_p are electron levels of the Dirac Hamiltonian in the nuclear field, and (pq|rs) are Coulomb integrals. In a 256-state Fock space for heliumlike tin (Z = 50, s₁/₂ spinors), it asserts Wick's theorem, the vanishing of all eight discarded Coulomb classes between positron-free states, and agreement with first quantization using explicit projectors. Further assertions compare one-photon exchange with exact diagonalization of a model, and the transverse Fourier tensor and the Breit angular factor with numerical quadrature. The no-pair Coulomb–Breit energy, less the rest energy, is −69516.5 eV, of which the Breit interaction contributes 46.5 eV. Restoring the Coulomb pair terms changes the ion's energy by −0.0429 eV relative to the vacuum, almost all of it from one virtual pair. Free-particle projectors lower the two-electron Coulomb energy by 355 eV in this basis. All these energies and shifts are values for this small basis, not converged results, and the pair shifts are not renormalized QED corrections.

## Verification by program

```python
"""
Result under test: keeping only electron operators in the normal-ordered
Coulomb-gauge QED Hamiltonian gives the no-pair Hamiltonian
    H_np = sum e_p a+_p a_p + 1/2 sum (pq|rs) a+_p a+_r a_s a_q ,
which is the compression of the full Hamiltonian to positron-free states and,
for N electrons, sum h(i) + sum L+L+ (1/r_ij + B_ij) L+L+ once transverse
photons are eliminated without retardation (B = Breit operator).
Symbols: a, b annihilate electrons, positrons; h = Dirac Hamiltonian in the
nuclear field; L+ = projector on its positive-energy states; G, F = large and
small radial functions; Z = nuclear charge; c = speed of light.
Atomic units inside, eV and angstrom in the output.
Example: heliumlike ion, s1/2 spinors, two radial functions per component.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.special import gamma, gammainc

c = 1.0 / constants.fine_structure
EV = constants.physical_constants["Hartree energy in eV"][0]
ANG = constants.physical_constants["Bohr radius"][0] * 1e10
Z = 50.0
g_exp = np.sqrt(1.0 - (Z / c) ** 2)
lam = np.array([Z, 2.0 * Z])
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
I2 = np.eye(2)


# ---------- transverse photon exchange ----------
def exchange_element(delta, omega=1.0, g=0.01, nph=12):
    """Exact excitation-exchange element of two two-level currents, one mode."""
    sx, sz = PAULI[0].real, PAULI[2].real
    low = np.diag(np.sqrt(np.arange(1, nph)), 1)
    one = np.eye(nph)
    matter = 0.5 * delta * (np.kron(sz, I2) + np.kron(I2, sz))
    current = g * (np.kron(sx, I2) + np.kron(I2, sx))
    ham = (np.kron(matter, one) + omega * np.kron(np.eye(4), low.T @ low)
           + np.kron(current, low + low.T))
    e, v = np.linalg.eigh(ham)
    sym = np.kron(np.array([0, 1, 1, 0]) / np.sqrt(2), np.eye(nph)[0])
    anti = np.kron(np.array([0, 1, -1, 0]) / np.sqrt(2), np.eye(nph)[0])
    e_sym = e[np.argmax(abs(sym @ v))]
    e_anti = e[np.argmax(abs(anti @ v))]
    return 0.5 * (e_sym - e_anti) / g**2


def exchange_formula(d1, d2, omega=1.0):
    return -omega / (omega**2 - d1**2) - omega / (omega**2 - d2**2)


toy = []
for delta in (0.3, 4.5):
    exact, formula = exchange_element(delta), exchange_formula(delta, -delta)
    # fourth order in the coupling limits the agreement
    assert abs(exact / formula - 1) < 5e-3
    toy.append((delta, exact, formula))

# Fourier integral of the transverse propagator at r = 1 along z; the
# Gaussian cutoff of width eta leaves an error of about 2 eta^2
eta = 0.02
k = np.arange(0.0, 6.0 / eta, 0.1)
wk = np.full(k.size, 0.1)
wk[0] = 0.05
mu, wmu = np.polynomial.legendre.leggauss(400)
wave = (wk * np.exp(-(eta * k) ** 2)) @ np.cos(np.outer(k, mu))
T_par = np.sum(wmu * (1 - mu**2) * wave) / np.pi
T_perp = np.sum(wmu * 0.5 * (1 + mu**2) * wave) / np.pi
assert abs(T_par - 1.0) < 2e-3 and abs(T_perp - 0.5) < 2e-3

# current of s1/2 spinors from the 4x4 alpha matrices
rng = np.random.default_rng(1)
n = rng.normal(size=3)
n /= np.linalg.norm(n)
Ga, Fa, Gc, Fc = rng.normal(size=4)
sn = np.einsum("i,ijk->jk", n, PAULI)
spin_a = np.vstack([Ga * I2, -1j * Fa * sn])
spin_c = np.vstack([Gc * I2, -1j * Fc * sn])
n_cross_sigma = np.cross(n[None, None, :], PAULI.transpose(1, 2, 0))
for i in range(3):
    alpha_i = np.kron(PAULI[0], PAULI[i])
    direct = spin_a.conj().T @ alpha_i @ spin_c
    formula = (-1j * (Ga * Fc - Fa * Gc) * n[i] * I2
               + (Ga * Fc + Fa * Gc) * n_cross_sigma[:, :, i])
    assert np.allclose(direct, formula, atol=1e-12)

# angular average of the full Breit kernel between shells of radius 1 and 2
x, wx = np.polynomial.legendre.leggauss(24)
phi = 2 * np.pi * np.arange(64) / 64
X1, X2, PH = np.meshgrid(x, x, phi, indexing="ij")
W = wx[:, None, None] * wx[None, :, None] / (4 * 64)
S1, S2 = np.sqrt(1 - X1**2), np.sqrt(1 - X2**2)
n1 = np.stack([S1, 0 * S1, X1], -1)
n2 = np.stack([S2 * np.cos(PH), S2 * np.sin(PH), X2], -1)
R = n1 - 2.0 * n2
dist = np.linalg.norm(R, axis=-1)


def shell_average(j1, j2):
    kernel = 0.5 * (np.sum(j1 * j2, -1) / dist
                    + np.sum(j1 * R, -1) * np.sum(j2 * R, -1) / dist**3)
    return np.sum(W * kernel)


zhat = np.array([0.0, 0.0, 1.0])
toroidal = shell_average(np.cross(n1, zhat), np.cross(n2, zhat))
radial = shell_average(n1, n2)
assert abs(toroidal - (2 / 9) * (1 / 4)) < 1e-6
assert abs(radial) < 1e-6


# ---------- one- and two-electron integrals ----------
def half_integral(kk, s, t, w):
    m = w + kk + 1

    def f(u):
        return ((u / t) ** (w - kk - 1) * np.exp(-u)
                * gammainc(m, s * u / t) / t)
    val = quad(f, 0, np.inf, epsabs=0, epsrel=1e-10, limit=200)[0]
    return gamma(m) / s**m * val


def radial_pair(kk, s, t, w):
    """Integral of r^w e^(-sr) r'^w e^(-tr') r<^k / r>^(k+1)."""
    return half_integral(kk, s, t, w) + half_integral(kk, t, s, w)


assert abs(16 * radial_pair(0, 2.0, 2.0, 2.0) - 5 / 8) < 1e-8
assert abs(16 * radial_pair(1, 2.0, 2.0, 2.0) - 3 / 8) < 1e-8

ssum = lam[:, None] + lam[None, :]


def moment(power):
    q = 2 * g_exp + power + 1
    return gamma(q) / ssum**q


ovl, inv_r = moment(0), moment(-1)
D = (g_exp - 1) * inv_r - ovl * lam[None, :]
zero = np.zeros((2, 2))
S = np.block([[ovl, zero], [zero, ovl]])
h_free = np.block([[c**2 * ovl, c * D.T], [c * D, -c**2 * ovl]])
h_atom = h_free - Z * np.block([[inv_r, zero], [zero, inv_r]])
eps, C = eigh(h_atom, S)
assert abs(eps[2] - c**2 * g_exp) < 1e-6      # exact hydrogenic 1s
assert eps[1] < -c**2

pair_int = np.zeros((2, 2, 2, 2, 2))
for i, j, m, l in np.ndindex(2, 2, 2, 2):
    for kk in (0, 1):
        pair_int[kk, i, j, m, l] = radial_pair(
            kk, ssum[i, j], ssum[m, l], 2 * g_exp)


def two_body(coef):
    """Coulomb and Breit tensors (pq|rs) over spin orbitals."""
    G, F = coef[:2], coef[2:]
    rho = (np.einsum("ia,jc->acij", G, G) + np.einsum("ia,jc->acij", F, F))
    cur = (np.einsum("ia,jc->acij", G, F) + np.einsum("ia,jc->acij", F, G))
    r0 = np.einsum("acij,ijkl,bdkl->acbd", rho, pair_int[0], rho)
    r1 = np.einsum("acij,ijkl,bdkl->acbd", cur, pair_int[1], cur)
    ss = np.einsum("ist,iuv->stuv", PAULI, PAULI).real
    coul = np.einsum("acbd,st,uv->asctbudv", r0, I2, I2).reshape((8,) * 4)
    breit = -(2 / 9) * np.einsum("acbd,stuv->asctbudv", r1, ss)
    return coul, breit.reshape((8,) * 4)


coulomb, breit = two_body(C)

# ---------- Fock space: modes 0-3 positrons, 4-7 electrons ----------
lower = []
for p in range(8):
    op = sp.identity(1, format="csr")
    for q in range(8):
        site = (np.diag([1.0, -1.0]) if q < p else
                np.array([[0.0, 1.0], [0.0, 0.0]]) if q == p else I2)
        op = sp.kron(op, sp.csr_matrix(site), format="csr")
    lower.append(op)
raised = [op.T.tocsr() for op in lower]
occ = np.array([(raised[p] @ lower[p]).diagonal() for p in range(8)])
n_pos = np.rint(occ[:4].sum(0)).astype(int)
n_el = np.rint(occ[4:].sum(0)).astype(int)
charge = n_el - n_pos


def field(p, dagger):
    """Field coefficient: a_p for electron modes, b+_p for positron modes."""
    creator = dagger if p >= 4 else not dagger
    return creator, "a" if p >= 4 else "b", (raised if creator else lower)[p]


def multiply(factors):
    out = factors[0][2]
    for f in factors[1:]:
        out = out @ f[2]
    return out


def normal_order(factors):
    cre = [f for f in factors if f[0]]
    ann = [f for f in factors if not f[0]]
    swaps = sum(1 for i, f in enumerate(factors) if not f[0]
                for later in factors[i + 1:] if later[0])
    label = " ".join(sorted(f[1] + "+" for f in cre)
                     + sorted(f[1] for f in ann))
    return label, (-1) ** swaps, multiply(cre + ann)


def add(target, matrix, value):
    t = matrix.tocoo()
    target[t.row, t.col] += value * t.data


def assemble(tensor, first_mode=0):
    classes, plain = {}, np.zeros((256, 256))
    for p, q, r, s in np.argwhere(abs(tensor) > 1e-13):
        if min(p, q, r, s) < first_mode:
            continue
        fac = [field(p, True), field(r, True), field(s, False),
               field(q, False)]
        val = 0.5 * tensor[p, q, r, s]
        add(plain, multiply(fac), val)
        label, sign, mat = normal_order(fac)
        add(classes.setdefault(label, np.zeros((256, 256))), mat, sign * val)
    return classes, plain


classes, plain = assemble(coulomb)
KEPT = "a+ a+ a a"
assert len(classes) == 9 and KEPT in classes

# Wick's theorem: what normal ordering removed
sea = (np.einsum("pqnn->pq", coulomb[:, :, :4, :4])
       - np.einsum("pnnq->pq", coulomb[:, :4, :4, :]))
wick = sum(classes.values()) + 0.5 * np.trace(sea[:4, :4]) * np.eye(256)
for p, q in np.ndindex(8, 8):
    _, sign, mat = normal_order([field(p, True), field(q, False)])
    add(wick, mat, sign * sea[p, q])
assert np.allclose(plain, wick, atol=1e-8)

mode_energy = np.repeat(eps, 2)
H_one = np.diag(mode_energy[4:] @ occ[4:] - mode_energy[:4] @ occ[:4])
H_full = H_one + sum(classes.values())
H_np = np.diag(mode_energy[4:] @ occ[4:]) + classes[KEPT]

# electron-only terms = compression to positron-free states
free = np.ix_(n_pos == 0, n_pos == 0)
assert np.allclose(H_full[free], H_np[free], atol=1e-8)
for label, mat in classes.items():
    assert abs(mat).max() > 1e-6
    if label != KEPT:
        assert abs(mat[free]).max() < 1e-12
comm_np = H_np * (n_el[None, :] - n_el[:, None])
comm_full = H_full * (n_el[None, :] - n_el[:, None])
assert abs(comm_np).max() < 1e-10 and abs(comm_full).max() > 1e-3

# ---------- energies of the two-electron ion ----------
two = np.flatnonzero((n_pos == 0) & (n_el == 2))
e_c, v_c = np.linalg.eigh(H_np[np.ix_(two, two)])
breit_classes, _ = assemble(breit, first_mode=4)
H_npb = H_np + breit_classes[KEPT]
e_cb = np.linalg.eigvalsh(H_npb[np.ix_(two, two)])


def lowest(q):
    idx = np.flatnonzero(charge == q)
    return np.linalg.eigvalsh(H_full[np.ix_(idx, idx)])[0]


def second_order(q, pairs, state, energy):
    idx = np.flatnonzero((charge == q) & (n_pos == pairs))
    v = H_full[idx] @ state
    block = H_full[np.ix_(idx, idx)] - energy * np.eye(idx.size)
    return -v @ np.linalg.solve(block, v)


ground = np.zeros(256)
ground[two] = v_c[:, 0]
vacuum = np.zeros(256)
vacuum[np.flatnonzero((n_pos == 0) & (n_el == 0))] = 1.0
shift_ion, shift_vac = lowest(2) - e_c[0], lowest(0)
one_pair = second_order(2, 1, ground, e_c[0])
two_pair = second_order(2, 2, ground, e_c[0])
vac_pair = second_order(0, 2, vacuum, 0.0)
assert shift_ion < 0 and shift_vac < 0
assert abs((one_pair + two_pair) / shift_ion - 1) < 1e-2
assert abs(vac_pair / shift_vac - 1) < 1e-2

# ---------- first quantization with explicit projectors ----------
sv, su = np.linalg.eigh(S)
X = su @ np.diag(sv**-0.5) @ su.T
coul_x, breit_x = two_body(X)


def positive_projector(h):
    """Matrix sign function by Newton iteration, no eigenvectors used."""
    m = X @ h @ X / c**2
    for _ in range(60):
        m = 0.5 * (m + np.linalg.inv(m))
    return np.kron(0.5 * (np.eye(4) + m), I2)


h_spin = np.kron(X @ h_atom @ X, I2)
E8 = np.eye(8)
swap = np.einsum("ps,rq->prqs", E8, E8).reshape(64, 64)


def projected_levels(L, tensor):
    proj = 0.5 * (np.eye(64) - swap) @ np.kron(L, L)
    w, v = np.linalg.eigh(0.5 * (proj + proj.T))
    v = v[:, w > 0.5]
    H = (np.kron(h_spin, E8) + np.kron(E8, h_spin)
         + tensor.transpose(0, 2, 1, 3).reshape(64, 64))
    return np.linalg.eigvalsh(v.T @ H @ v)


L_atom, L_free = positive_projector(h_atom), positive_projector(h_free)
first_q = projected_levels(L_atom, coul_x + breit_x)
assert first_q.size == 6 and np.allclose(first_q, e_cb, atol=1e-6)
e_free2 = projected_levels(L_free, coul_x)[0]
w1, v1 = np.linalg.eigh(L_free)
v1 = v1[:, w1 > 0.5]
e_free1 = np.linalg.eigvalsh(v1.T @ h_spin @ v1)[0]
assert e_free1 < eps[2]
pair_block = L_free @ h_spin @ (E8 - L_free)
assert np.linalg.norm(pair_block, 2) > 1e-3
own_block = L_atom @ h_spin @ (E8 - L_atom)
assert np.linalg.norm(own_block, 2) < 1e-6

breit_first = breit[4, 4, 5, 5] - breit[4, 5, 5, 4]
assert breit_first > 0 and e_cb[0] > e_c[0]
omega = c * Z
d_pair, d_el = eps[2] - eps[1], eps[3] - eps[2]


def show(label, value, unit="eV", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"nuclear charge Z: {Z:.0f}; speed of light: {c:.6f} a.u.")
print(f"radial power gamma: {g_exp:.6f}")
show("decay length 1/Z of first function", ANG / lam[0], "angstrom", 6)
show("decay length 1/(2Z) of second function", ANG / lam[1], "angstrom", 6)
show("rest energy c^2", c**2 * EV, digits=2)
show("1s energy minus c^2", (eps[2] - c**2) * EV, digits=3)
show("second electron level minus c^2", (eps[3] - c**2) * EV, digits=3)
show("upper negative level plus c^2", (eps[1] + c**2) * EV, digits=3)
show("lower negative level plus c^2", (eps[0] + c**2) * EV, digits=3)
for delta, exact, formula in toy:
    print(f"photon exchange / g^2, Delta/omega={delta}: exact {exact:.5f},"
          f" formula {formula:.5f} (omega=1)")
print(f"transverse tensor at r=1: parallel {T_par:.5f}, "
      f"perpendicular {T_perp:.5f} a.u.")
print(f"Breit shell average, toroidal: {toroidal:.7f} a.u.")
print(f"Breit shell average, radial: {abs(radial):.1e} a.u.")
show("photon energy c*k at k=Z", omega * EV, digits=1)
show("electron transition energy to pseudostate", d_el * EV, digits=1)
show("pair transition energy", d_pair * EV, digits=1)
print("retardation factor w^2/(w^2-D^2), electron to continuum pseudostate: "
      f"{omega**2 / (omega**2 - d_el**2):.4f}")
print("retardation factor w^2/(w^2-D^2), pair transition: "
      f"{omega**2 / (omega**2 - d_pair**2):.4f}")
print("largest Fock matrix element of each Coulomb class:")
for label in sorted(classes):
    tag = "kept" if label == KEPT else "discarded"
    show(f"  {label} ({tag})", abs(classes[label]).max() * EV)
show("sea mean field on 1s, removed by ordering", sea[4, 4] * EV)
show("first-order Coulomb energy of 1s^2", coulomb[4, 4, 5, 5] * EV)
show("first-order Breit energy of 1s^2", breit_first * EV)
show("nonrelativistic limit Z^3/(4c^2)", Z**3 / (4 * c**2) * EV)
show("no-pair Coulomb energy minus 2c^2", (e_c[0] - 2 * c**2) * EV)
show("no-pair Coulomb-Breit energy minus 2c^2", (e_cb[0] - 2 * c**2) * EV)
print(f"no-pair Coulomb-Breit energy minus 2c^2: "
      f"{e_cb[0] - 2 * c**2:.6f} hartree")
show("Breit contribution", (e_cb[0] - e_c[0]) * EV)
print(f"largest first/second quantization difference: "
      f"{abs(first_q - e_cb).max() * EV:.1e} eV")
show("pair shift of ion, exact", shift_ion * EV, digits=7)
show("  second order, one pair", one_pair * EV, digits=7)
show("  second order, two pairs", two_pair * EV, digits=7)
show("pair shift of vacuum, exact", shift_vac * EV, digits=7)
show("  second order, two pairs", vac_pair * EV, digits=7)
show("net Coulomb pair correction", (shift_ion - shift_vac) * EV, digits=7)
show("free projectors: 1s energy minus c^2", (e_free1 - c**2) * EV, digits=3)
show("free projectors: ion Coulomb energy minus 2c^2",
     (e_free2 - 2 * c**2) * EV, digits=3)
show("free projectors: largest one-body pair coupling",
     np.linalg.norm(pair_block, 2) * EV, digits=3)
print("done: every assertion held")
```

It prints:

```
nuclear charge Z: 50; speed of light: 137.035999 a.u.
radial power gamma: 0.931059
decay length 1/Z of first function: 0.010584 angstrom
decay length 1/(2Z) of second function: 0.005292 angstrom
rest energy c^2: 510998.95 eV
1s energy minus c^2: -35228.572 eV
second electron level minus c^2: 56497.111 eV
upper negative level plus c^2: -67246.521 eV
lower negative level plus c^2: -392415.950 eV
photon exchange / g^2, Delta/omega=0.3: exact -2.19761, formula -2.19780 (omega=1)
photon exchange / g^2, Delta/omega=4.5: exact 0.10389, formula 0.10390 (omega=1)
transverse tensor at r=1: parallel 0.99920, perpendicular 0.50040 a.u.
Breit shell average, toroidal: 0.0555556 a.u.
Breit shell average, radial: 5.5e-16 a.u.
photon energy c*k at k=Z: 186447.0 eV
electron transition energy to pseudostate: 91725.7 eV
pair transition energy: 1054015.9 eV
retardation factor w^2/(w^2-D^2), electron to continuum pseudostate: 1.3193
retardation factor w^2/(w^2-D^2), pair transition: -0.0323
largest Fock matrix element of each Coulomb class:
  a a b b (discarded): 15.6499 eV
  a+ a a b (discarded): 318.1207 eV
  a+ a+ a a (kept): 5851.5760 eV
  a+ a+ b+ a (discarded): 318.1207 eV
  a+ a+ b+ b+ (discarded): 15.6499 eV
  a+ b+ a b (discarded): 17087.3427 eV
  a+ b+ b+ b (discarded): 245.4516 eV
  b+ a b b (discarded): 245.4516 eV
  b+ b+ b b (discarded): 5769.0334 eV
sea mean field on 1s, removed by ordering: 3760.6592 eV
first-order Coulomb energy of 1s^2: 895.9385 eV
first-order Breit energy of 1s^2: 47.2209 eV
nonrelativistic limit Z^3/(4c^2): 45.2826 eV
no-pair Coulomb energy minus 2c^2: -69563.0145 eV
no-pair Coulomb-Breit energy minus 2c^2: -69516.5096 eV
no-pair Coulomb-Breit energy minus 2c^2: -2554.684608 hartree
Breit contribution: 46.5049 eV
largest first/second quantization difference: 2.2e-09 eV
pair shift of ion, exact: -0.0434852 eV
  second order, one pair: -0.0433763 eV
  second order, two pairs: -0.0001092 eV
pair shift of vacuum, exact: -0.0006124 eV
  second order, two pairs: -0.0006124 eV
net Coulomb pair correction: -0.0428728 eV
free projectors: 1s energy minus c^2: -35408.000 eV
free projectors: ion Coulomb energy minus 2c^2: -69918.388 eV
free projectors: largest one-body pair coupling: 15408.672 eV
done: every assertion held
```
